# The Exact Stefan Correction to Diffusion-Limited Oxide Growth

If the growth of an oxide film is computed from a steady concentration profile, the oxidant needed to fill the newly formed film is left out of the account. The calculated film grows too fast, and the steady growth law by itself does not show by how much. The error also passes into quantities inferred from growth data: the product of oxidant diffusivity and solubility comes out too small when a measured parabolic coefficient is interpreted with the steady formula. A simple repair, which charges the dissolved oxidant against an unchanged supply at the surface, gives the wrong correction. The right one follows from the time-dependent diffusion equation with its moving boundary.

Consider a planar oxide of thickness $X(t)$ on silicon, with $X(0)=0$. Oxidant enters from the gas, diffuses through the oxide and reacts at the silicon interface. Let $y$ be the depth below the outer surface, measured in a frame fixed to the oxide. New oxide forms at the inner interface and occupies more volume than the silicon it replaces, so the older oxide is pushed outward relative to the silicon. If it moves as a rigid body, it is at rest in the chosen frame, and the diffusion equation contains no advection term.

Let $C(y,t)$ be the number of dissolved oxidant molecules per unit volume, $D$ their constant diffusivity, and $N$ the number of oxidant molecules incorporated in unit volume of oxide. The gas holds the outer surface at the solubility $C^*$, and an infinitely fast reaction holds the inner interface at zero:

$$
\frac{\partial C}{\partial t}=D\frac{\partial^2 C}{\partial y^2},\qquad C(0,t)=C^*,\qquad C(X,t)=0. \tag{1}
$$

The flux toward the silicon is $J=-D\,\partial C/\partial y$. In a time $dt$ the reaction consumes $N\,dX$ molecules per unit area, so

$$
N\frac{dX}{dt}=-D\left.\frac{\partial C}{\partial y}\right|_{y=X}. \tag{2}
$$

Were the interface concentration $C_i$ not zero, the new layer would also have to be supplied with $C_i\,dX$ dissolved molecules, and $N$ on the left would become $N+C_i$. Here that term vanishes. The algebra contains no quantum constants and holds in any consistent units, atomic units included.

The quasi-steady approximation drops $\partial C/\partial t$. The profile is then the straight line $C=C^*(1-y/X)$, whose slope is $-C^*/X$. Equation (2) becomes $X\,dX/dt=DC^*/N$, and integration from zero thickness gives

$$
X^2=B_0t,\qquad B_0=\frac{2DC^*}{N}=2D\varepsilon,\qquad \varepsilon=\frac{C^*}{N}. \tag{3}
$$

The ratio $\varepsilon$ compares the largest dissolved concentration with the incorporated one. It is the only dimensionless parameter of the problem.

For the full problem, try a profile that depends on depth and time through one variable, $C=C^*f(\xi)$ with $\xi=y/(2\sqrt{Dt})$. Since $\partial\xi/\partial t=-\xi/(2t)$ and $\partial\xi/\partial y=1/(2\sqrt{Dt})$, the diffusion equation becomes

$$
-\frac{\xi}{2t}f'=\frac{D}{4Dt}f''
\quad\Longrightarrow\quad f''=-2\xi f'. \tag{4}
$$

Hence $f'$ is proportional to $e^{-\xi^2}$, and $f$ is a constant plus a multiple of $\operatorname{erf}\xi$. The condition $f=0$ at the moving interface can hold at all times only if the interface stays at a fixed value of $\xi$, because $f$ is monotonic. Call this value $\lambda$. With $f(0)=1$ and $f(\lambda)=0$,

$$
X=2\lambda\sqrt{Dt},\qquad
C=C^*\left[1-\frac{\operatorname{erf}\xi}{\operatorname{erf}\lambda}\right]. \tag{5}
$$

The growth law is therefore parabolic in the full problem too, with $B=X^2/t=4\lambda^2D$. What changes is the coefficient. To find $\lambda$, use $d\operatorname{erf}\xi/d\xi=(2/\sqrt\pi)e^{-\xi^2}$ to obtain the slope at the interface,

$$
\left.\frac{\partial C}{\partial y}\right|_{X}
=-\frac{C^*}{\operatorname{erf}\lambda}\,\frac{2e^{-\lambda^2}}{\sqrt\pi}\,\frac{1}{2\sqrt{Dt}}
=-\frac{C^*e^{-\lambda^2}}{\sqrt{\pi Dt}\,\operatorname{erf}\lambda}. \tag{6}
$$

The interface velocity is $dX/dt=\lambda\sqrt{D/t}$. Inserting both in (2), the factor $\sqrt{D/t}$ cancels:

$$
N\lambda=\frac{C^*e^{-\lambda^2}}{\sqrt\pi\,\operatorname{erf}\lambda}
\quad\Longrightarrow\quad
\sqrt\pi\,\lambda e^{\lambda^2}\operatorname{erf}\lambda=\varepsilon. \tag{7}
$$

For $\lambda>0$ the left side is a product of positive increasing functions. It starts at zero and grows without bound, so there is one positive root for every $\varepsilon>0$.

To expand the root, let $g(z)=e^{z^2}\operatorname{erf}z$. Differentiation gives $g'=2zg+2/\sqrt\pi$, with $g(0)=0$. The function is odd, so write $g=\sum_{n\ge0}a_nz^{2n+1}$. The constant terms give $a_0=2/\sqrt\pi$, and the coefficients of $z^{2n}$ give $(2n+1)a_n=2a_{n-1}$. Therefore

$$
a_n=\frac{2}{\sqrt\pi}\,\frac{2^n}{(2n+1)!!},
\qquad (2n+1)!!=1\cdot3\cdot5\cdots(2n+1). \tag{8}
$$

Multiplying $g(\lambda)$ by $\sqrt\pi\lambda$ and setting $u=2\lambda^2$ turns (7) into

$$
\varepsilon=\sum_{n=0}^{\infty}\frac{u^{n+1}}{(2n+1)!!}
=u+\frac{u^2}{3}+\frac{u^3}{15}+\cdots. \tag{9}
$$

The variable $u$ has a direct meaning. Since $B=4\lambda^2D=2Du$ and $B_0=2D\varepsilon$, the ratio of the coefficients is

$$
\frac{B_0}{B}=\frac{\varepsilon}{u}
=1+\frac u3+\frac{u^2}{15}+\cdots. \tag{10}
$$

Now put $u=\varepsilon+a\varepsilon^2+b\varepsilon^3+\cdots$ into (9). The second-order terms require $a+1/3=0$. The third-order terms require $b+2a/3+1/15=0$, so $b=2/9-1/15=7/45$. Thus

$$
u=\varepsilon-\frac{\varepsilon^2}{3}+\frac{7\varepsilon^3}{45}+\cdots. \tag{11}
$$

In (10), the term $u/3$ contributes $\varepsilon/3-\varepsilon^2/9$, and $u^2/15$ contributes $\varepsilon^2/15$ at this order. The result is

$$
\boxed{\frac{B_0-B}{B}=\frac{C^*}{3N}
-\frac{2}{45}\left(\frac{C^*}{N}\right)^2+\cdots} \tag{12}
$$

The error is here relative to the exact coefficient. Relative to $B_0$ it is $1-u/\varepsilon=\varepsilon/3-7\varepsilon^2/45+\cdots$, with the same leading term.

The leading term is also a strict upper bound. From (9) and (10),

$$
\frac{B_0}{B}-1=\sum_{n=1}^{\infty}\frac{u^n}{(2n+1)!!},
\qquad
\frac{\varepsilon}{3}=\sum_{n=1}^{\infty}\frac{u^n}{3(2n-1)!!}. \tag{13}
$$

Because $(2n+1)!!=(2n+1)(2n-1)!!$ and $2n+1\ge3$, no term of the first sum exceeds the corresponding term of the second. They are equal for $n=1$, and the first is smaller for every $n\ge2$. All terms are positive, hence

$$
1<\frac{B_0}{B}<1+\frac{C^*}{3N}\qquad\text{for every }\varepsilon>0. \tag{14}
$$

In this model the quasi-steady coefficient is thus always too large, by less than the fraction $C^*/(3N)$ of the exact one.

The origin of the factor one third can be seen without error functions. Multiply the diffusion equation by $y$ and integrate over the film. The moving upper limit contributes $X\,C(X,t)\,dX/dt=0$, so

$$
\frac{d}{dt}\int_0^X yC\,dy
=D\int_0^X y\frac{\partial^2C}{\partial y^2}\,dy
=DX\left.\frac{\partial C}{\partial y}\right|_X-D\bigl[C(X)-C(0)\bigr]. \tag{15}
$$

The second equality is an integration by parts. By (2), the first term on the right is $-NX\,dX/dt$; the second is $+DC^*$. Integrating in time from zero thickness gives

$$
\frac{NX^2}{2}+\int_0^X yC\,dy=DC^*t. \tag{16}
$$

This law is exact within the model. The flux integrated over depth, $\int_0^XJ\,dy=DC^*$, is the net inward displacement of all oxidant molecules per unit area and time. Equation (16) says where that displacement has gone. Molecules built in at depth $y$ have travelled a distance $y$ and together account for $\int_0^XNy\,dy=NX^2/2$. Those still dissolved account for the remaining integral. The quasi-steady law keeps the first part and omits the second.

For the similarity solution, $m=\int_0^XyC\,dy/(C^*X^2)$ is constant in time. Equation (16) then gives $X^2(N/2+mC^*)=DC^*t$, or

$$
\frac{B_0}{B}=1+2m\varepsilon. \tag{17}
$$

A linear profile has $m=\int_0^1\eta(1-\eta)\,d\eta=1/6$, which yields $1+\varepsilon/3$. The true profile lies lower. At fixed depth $\xi$ falls with time, so by (5) the concentration rises; the diffusion equation then makes $\partial^2C/\partial y^2$ positive. A convex profile lies below the straight line joining its ends, hence $m<1/6$, and the upper bound in (14) follows again.

The simple repair mentioned at the start goes wrong at this point. The film contains about $C^*X/2$ dissolved molecules per unit area, which suggests replacing $N$ by $N+C^*/2$ in the steady law and so a correction of $\varepsilon/2$. The total balance is indeed

$$
J(0)=\frac{d}{dt}\bigl(NX+\bar CX\bigr)
=(N+\bar C)\frac{dX}{dt},\qquad
\frac{J(0)}{J(X)}=1+\frac{\bar C}{N}, \tag{18}
$$

where $\bar C$ is the mean concentration, constant in time and close to $C^*/2$ for small $\varepsilon$. But the entering flux does not keep its quasi-steady value $DC^*/X$. To see how it changes, write $C=C^*c(\eta)$ with $\eta=y/X$. At fixed $y$, $\partial\eta/\partial t=-\eta\,\dot X/X$, so the diffusion equation reads $c''=-(X\dot X/D)\,\eta c'$. The prefactor is $X\dot X/D=B/(2D)=u$. To first order, put $u=\varepsilon$ and $c'=-1$ on the right. Then $c''=\varepsilon\eta$, and two integrations with $c(0)=1$ and $c(1)=0$ give

$$
c=1-\eta-\frac{\varepsilon}{6}(\eta-\eta^3),\qquad
-c'(0)=1+\frac{\varepsilon}{6},\qquad
-c'(1)=1-\frac{\varepsilon}{3}. \tag{19}
$$

At a given thickness, storage raises the flux at the entrance by $\varepsilon/6$ and lowers the flux at the reaction front by $\varepsilon/3$. Their difference is the $\varepsilon/2$ required by the total balance, but only the loss at the front slows the growth.

A deliberately large ratio, $\varepsilon=0.5$, makes these effects easy to see. The root of (7) is $\lambda=0.4648$, and $B_0/B=0.5/(2\lambda^2)=1.1573$, below the bound $1.1667$. The weighted content is $m=0.1573$ instead of $0.1667$. Its digits repeat those of $B_0/B-1$ because $2\varepsilon=1$ in (17). The mean concentration is $0.4823\,C^*$, so (18) gives a flux ratio of $1+0.5\times0.4823=1.2411$. This agrees with $e^{\lambda^2}$, the ratio of the slopes of (5) at $\xi=0$ and $\xi=\lambda$.

The similarity solution starts from zero thickness. A numerical solution of (1) and (2) for the same $\varepsilon$, started instead from a film of finite thickness containing no dissolved oxidant, tests whether growth approaches the same coefficient. With 100 cells across the film, the late growth rate $d(X^2)/dt$ gives $B_0/B=1.15726$, against $1.15727$ from the root; going from 50 to 100 cells changes the value by $2.4\times10^{-5}$. The same calculation can test the cause of the excess. Let the storage term be $\theta\,\partial C/\partial t$, with $D$, $C^*$ and $N$ held fixed. Dividing the diffusion equation by $\theta$ gives a diffusivity $D/\theta$, and the front condition keeps its form if $N$ is replaced by $N/\theta$. The ratio $B_0/B$ is then that of the original problem with $\varepsilon$ replaced by $\theta\varepsilon$. For $\theta=0.1$, equation (12) predicts an excess of about $0.05/3$, or $0.0167$; the numerical solution gives $0.0166$. With less storage the excess shrinks as predicted.

In the opposite limit, $\varepsilon\gg1$, the error function in (7) tends to one and $\lambda e^{\lambda^2}\approx\varepsilon/\sqrt\pi$. To leading logarithmic order $\lambda^2\approx\ln\varepsilon$, so $B$ grows only as $4D\ln\varepsilon$, while $B_0$ grows in proportion to $\varepsilon$. The logarithmic form is approached slowly: $\lambda^2/\ln\varepsilon$ is 0.74 at $\varepsilon=100$ and still only 0.89 at $\varepsilon=10^8$. The quasi-steady law then fails completely, because almost all of the oxidant is used to fill the film. Silicon oxidation lies far on the other side.

For an example in that regime, take round parameters of the rough size met in wet oxidation of silicon near 1350 K and 760 Torr: $C^*=3\times10^{19}\ \mathrm{cm^{-3}}$, $N=4.5\times10^{22}\ \mathrm{cm^{-3}}$ and $D=10^{-9}\ \mathrm{cm^2/s}$, for 4 h. Here $D$ is an effective diffusivity of the dissolved water. Then

$$
\varepsilon=\frac{3\times10^{19}}{4.5\times10^{22}}=6.667\times10^{-4},
\qquad
\frac{\varepsilon}{3}=2.222\times10^{-4}. \tag{20}
$$

With $1\ \mathrm{cm^2}=10^{14}\ \mathrm{nm^2}$, equation (3) gives $B_0=2\times10^5\times6.667\times10^{-4}=133.33\ \mathrm{nm^2/s}$. The root $\lambda=0.018255$ gives $B=4\lambda^2D=133.30\ \mathrm{nm^2/s}$. The relative excess is $2.222\times10^{-4}$, equal to the leading term at this precision. After $14400$ s the quasi-steady thickness is $\sqrt{133.33\times14400}=1385.6$ nm, and the exact solution is thinner by 0.154 nm, or 1.54 angstrom. Since $X$ varies as $\sqrt B$, the relative error in thickness is half that in $B$. A difference of atomic size has meaning here only as an average over the area of the film.

The smallness can also be read as a separation of times. The diffusion time across the final film is $X^2/D=19.2$ s, against 14400 s of growth. Their ratio is $4\lambda^2=2u\approx2\varepsilon$, so the profile has ample time to follow the slowly moving boundary.

One way in which a real oxidation departs from the model is its finite interface reaction. Let the reaction consume $kC_i$ molecules per unit area and time. In the quasi-steady approximation, $kC_i=D(C^*-C_i)/X$; this also drops the supply $C_i\,dX$ to the new layer, whose size relative to the consumed $N\,dX$ is at most $\varepsilon$. Eliminating $C_i$ gives the flux $C^*/(1/k+X/D)$, and with $N\,dX/dt$ equal to this flux,

$$
\left(X+\frac Dk\right)\frac{dX}{dt}=\frac{DC^*}{N}
\quad\Longrightarrow\quad
X^2+AX=B_0t,\qquad A=\frac{2D}{k}. \tag{21}
$$

For the rough value $k=2\times10^{-4}$ cm/s, $A=100$ nm. The real $k$ depends on the crystal face and is smaller on (100) than on (111) silicon, so this value fixes only the order of size. The positive root is $X=-50+\sqrt{50^2+133.33\times14400}=1336.5$ nm. The finite reaction rate removes 49.1 nm, about 300 times the Stefan correction. Moreover, (12) assumes $C_i=0$ and cannot be applied to the early, reaction-limited part of growth, where $X$ is not large compared with $D/k$.

Small offsets in the furnace conditions can also change the growth by as much as the Stefan correction. If $B$ varies as $\exp(-E/k_BT)$ with the rough value $E=0.80$ eV, one kelvin at 1350 K changes it by 0.51%. An offset of 0.044 K would equal the Stefan correction. If $B$ is proportional to the water pressure, so would an offset of 0.17 Torr at 760 Torr.

Wet oxidation also strains the assumption of a constant diffusivity, and this alters the correction itself. Dissolved water reacts with the silica network to form pairs of silanol groups. Suppose that nearly all of it is held in this form, in local equilibrium with a small mobile concentration $M$ of water molecules. If $S$ is the total concentration, counted as water molecules, mass action gives $M\propto S^2$. The steps leading to (16) then apply with $S$ in the storage term and $M$ in the flux:

$$
\frac{NX^2}{2}+\int_0^XyS\,dy=D_MM^*t,\qquad B_0=\frac{2D_MM^*}{N}, \tag{22}
$$

where $D_M$ is the diffusivity of the mobile molecules and $M^*$ their surface concentration. To leading order $M$ is linear in depth, so $S=S^*\sqrt{1-\eta}$. With $w=1-\eta$,

$$
\int_0^1\eta\sqrt{1-\eta}\,d\eta
=\int_0^1(1-w)\sqrt w\,dw=\frac23-\frac25=\frac4{15}. \tag{23}
$$

The relative excess becomes $2(4/15)S^*/N=8S^*/(15N)$. The square-root profile holds more oxidant deep in the film than the linear one, and depth is what the moment law weights. With $S^*=3\times10^{19}\ \mathrm{cm^{-3}}$ and $B_0$ unchanged, the excess rises from $2.22\times10^{-4}$ to $3.56\times10^{-4}$. The factor one third therefore belongs to constant diffusivity, while the proportionality to dissolved over incorporated oxidant survives in this second model.

For dry oxidation, rough values are $C^*=5\times10^{16}\ \mathrm{cm^{-3}}$ and $N=2.25\times10^{22}\ \mathrm{cm^{-3}}$. The value of $N$ is half the wet one because one $\mathrm{O_2}$ molecule supplies as much oxygen as two of water. The leading excess is only $7.4\times10^{-7}$. For either oxidant, then, the quasi-steady step is a very small source of error when temperature, pressure and surface concentration are steady and the film is thick enough to be diffusion-limited. In the wet example, with $C^*$ and $N$ held fixed, equation (21) shows that a change of 1% in $k$ moves the final thickness by about 0.5 nm, and a change of 1% in $D$ moves it by about 6 nm. Both shifts exceed the Stefan correction. They follow by differentiating (21): $\partial X/\partial\ln k=AX/(2X+A)=48$ nm and $\partial X/\partial\ln D=(B_0t-AX)/(2X+A)=644$ nm. The numerical output below lists the other values used here.

## Table of computed values

```
GENERAL CHECKS
first-order coefficient of B0/B: 0.33333
second-order coefficient of B0/B: -0.04444
test case C*/N: 0.50
  lambda: 0.46479
  B0/B, exact root: 1.15727
  B0/B, moving boundary, 100 cells: 1.15726
  shift from 50 to 100 cells: 2.4e-05
  B0/B, storage cut to one tenth: 1.01656
  upper bound 1 + C*/(3N): 1.16667
  mean C / C*: 0.48227
  integral of yC / (C* X^2): 0.15727
  entering flux / consumed flux: 1.24113
WORKED EXAMPLE (rough wet-oxidation regime)
C*: 3.0e+19 cm^-3
N: 4.50e+22 cm^-3
D: 1.0e-09 cm^2/s
time: 4.0 h
C*/N: 6.6667e-04
lambda: 0.018255
B0, quasi-steady: 133.3333 nm^2/s
B, exact: 133.3037 nm^2/s
B0/B - 1: 2.2220e-04
C*/(3N): 2.2222e-04
thickness, quasi-steady: 1385.641 nm
thickness, exact: 1385.487 nm
thickness excess: 0.1539 nm = 1.539 angstrom
diffusion time X^2/D: 19.20 s
dry case C*: 5.0e+16 cm^-3
dry case N: 2.25e+22 cm^-3
dry case B0/B - 1, leading order: 7.41e-07
NEGLECTED EFFECTS
reaction rate constant k: 2.0e-04 cm/s
A = 2D/k: 100.0 nm
thickness with finite k: 1336.54 nm
thickness lost to finite k: 49.10 nm
temperature: 1350 K; activation energy of B: 0.80 eV
relative change of B per kelvin: 5.103e-03
temperature offset equal to the excess: 0.0436 K
pressure: 760 Torr
pressure offset equal to the excess: 0.169 Torr
silanol storage coefficient: 0.53333
B0/B - 1 with silanol storage: 3.5554e-04
```
